**Optimal pulse length for write-verify in a spin-torque memory cell**

The program tests the pulse length t that minimizes the mean write-verify time when the write error is exp[−(t − t0)/τ] after an incubation delay t0. With verify time t_v, x = (t − t0)/τ and a = (t0 + t_v)/τ, the optimum solves eˣ − 1 − x − a = 0, and the least mean time is t + t_v + τ. It asserts that Newton iteration agrees with the Lambert function for a from 0.001 to 1000, falls monotonically from the safe start and respects its error bound. Direct minimization of the explicit sum over attempts must give the same pulse, mean time and curvature. Monte Carlo runs must reproduce the mean times at the optimum and 1 ns to either side, and a linear Langevin simulation must reproduce the smooth switching law. For t0 = 4 ns, τ = 1 ns and t_v = 10 ns, the output shows a best pulse of 6.884 ns, an error per pulse of 5.6 % and a mean time of 17.884 ns. It also sizes neglected effects, of which writing a 64-bit word in parallel shifts the best pulse most, to 11.1 ns.

## Verification by program

```python
# Result under test: the pulse length that minimizes mean write-verify time.
# One attempt = pulse of length t + verify time t_v. Single-pulse error:
#   w(t) = 1 for t <= t0,  w(t) = exp(-(t - t0)/tau) for t > t0.
# With x = (t - t0)/tau and a = (t0 + t_v)/tau the optimum solves
#   exp(x) - 1 - x - a = 0, and the least mean time is t + t_v + tau.
# Times are in ns unless a name or label says otherwise.
import numpy as np
import mpmath as mp
from scipy.constants import physical_constants
from scipy.optimize import minimize_scalar

mp.mp.dps = 40
rng = np.random.default_rng(20240)
incubation, decay, verify = 4.0, 1.0, 10.0


def residual(x, a):
    return np.expm1(x) - x - a


def safe_start(a):
    return np.log(1 + a + np.sqrt(2 * a))


def newton(a, start):
    iterates = [start]
    for _ in range(1000):
        x = iterates[-1]
        step = residual(x, a) / np.expm1(x)
        iterates.append(x - step)
        if abs(step) < 1e-13 * max(1.0, x):
            return iterates
    raise RuntimeError("Newton iteration did not converge")


def lambert_root(a):
    a = mp.mpf(a)
    return float(mp.re(-1 - a - mp.lambertw(-mp.exp(-1 - a), -1)))


def mean_time(t, t0=incubation, tau=decay, tv=verify):
    return (t + tv) / -np.expm1(-(t - t0) / tau)


def summed_time(t):
    # definition: sum over the number of attempts used
    w = np.exp(-(t - incubation) / decay)
    k = np.arange(1, 601)
    return np.sum(k * (t + verify) * w ** (k - 1) * (1 - w))


def simulate(pulse, writes, misread=0.0):
    # draw a switching time for each pulse; repeat until verify accepts
    total = np.zeros(writes)
    wrong = np.zeros(writes, dtype=bool)
    active = np.arange(writes)
    while active.size:
        total[active] += pulse + verify
        switching = incubation + decay * rng.exponential(size=active.size)
        switched = switching <= pulse
        accepted = switched | (rng.random(active.size) < misread)
        wrong[active] = accepted & ~switched
        active = active[~accepted]
    return total, wrong


# --- Newton iteration against the Lambert function, over a wide range of a
for a_test in (1e-3, 0.1, 1.0, 14.0, 1e3):
    path = np.array(newton(a_test, safe_start(a_test)))
    root = lambert_root(a_test)
    assert abs(path[-1] - root) < 1e-11
    assert np.all(np.diff(path) < 1e-12)
    assert np.all(path - root > -1e-12)
    assert np.all(path - root <= residual(path, a_test) / a_test + 1e-12)
    assert np.log(1 + a_test) <= root <= np.sqrt(2 * a_test)

a = (incubation + verify) / decay
path = newton(a, safe_start(a))
x_best = path[-1]
root = lambert_root(a)
ratio = (path[3] - root) / (path[2] - root) ** 2
ratio_theory = np.exp(root) / (2 * np.expm1(root))
assert abs(ratio / ratio_theory - 1) < 1e-3
poor_path = newton(a, 0.1)
assert abs(poor_path[-1] - root) < 1e-11

t_best = incubation + decay * x_best
w_best = np.exp(-x_best)
T_best = t_best + verify + decay

# --- direct minimization and curvature of the explicit sum
direct = minimize_scalar(summed_time, method="bounded",
                         bounds=(incubation + 0.5, incubation + 9),
                         options={"xatol": 1e-9})
assert abs(direct.x - t_best) < 1e-5
assert abs(direct.fun - T_best) < 1e-9
assert abs(w_best - decay / direct.fun) < 1e-9
h = 0.01
curvature = (summed_time(t_best + h) - 2 * summed_time(t_best)
             + summed_time(t_best - h)) / h ** 2
curvature_theory = 1 / (decay * (1 - w_best))
assert abs(curvature / curvature_theory - 1) < 1e-3

print("INPUT (rough typical spin-torque memory values)")
print(f"incubation t0 {incubation:.1f} ns, decay tau {decay:.1f} ns")
print(f"verify time t_v {verify:.1f} ns, a = {a:.1f}")
print("NEWTON: k, x_k, x_k - root, error bound F/a")
for k, x in enumerate(path[:4]):
    print(f"{k} {x:.10f} {x - root:.2e} {residual(x, a) / a:.2e}")
print(f"root {x_best:.10f}; Lambert root {root:.10f}")
print(f"error ratio e3/e2^2 {ratio:.4f}, theory {ratio_theory:.4f}")
print(f"steps taken: safe start {len(path) - 1}, "
      f"start at 0.1 {len(poor_path) - 1}")
print("OPTIMUM")
print(f"pulse {t_best:.4f} ns; direct search {direct.x:.4f} ns")
print(f"error per pulse {w_best:.5f}; attempts {1 / (1 - w_best):.5f}")
print(f"mean time {T_best:.4f} ns; direct search {direct.fun:.4f} ns")
print(f"curvature {curvature:.4f} 1/ns, theory {curvature_theory:.4f} 1/ns")
for shift in (-0.5, 0.5):
    loss = mean_time(t_best + shift) - T_best
    print(f"pulse off by {shift:+.1f} ns: loss {loss:.4f} ns, "
          f"quadratic {curvature_theory * shift ** 2 / 2:.4f} ns")

# --- Monte Carlo at the optimum and on both sides
writes = 400000
print(f"MONTE CARLO, {writes} writes: pulse, mean, std error, formula (ns)")
simulated = {}
for shift in (-1.0, 0.0, 1.0):
    pulse = t_best + shift
    total, _ = simulate(pulse, writes)
    error = total.std() / np.sqrt(writes)
    simulated[shift] = (total.mean(), error)
    assert abs(total.mean() - mean_time(pulse)) < 4.5 * error
    w = np.exp(-(pulse - incubation) / decay)
    spread = (pulse + verify) * np.sqrt(w) / (1 - w)
    assert abs(total.std() / spread - 1) < 0.03
    print(f"{pulse:.3f} {total.mean():.4f} {error:.4f} "
          f"{mean_time(pulse):.4f}")
    if shift == 0.0:
        print(f"std of one write {total.std():.3f} ns, "
              f"formula {spread:.3f} ns")
for shift in (-1.0, 1.0):
    gap = simulated[shift][0] - simulated[0.0][0]
    assert gap > 5 * np.hypot(simulated[shift][1], simulated[0.0][1])

print("VERIFY TIME: t_v, best pulse, error per pulse, mean time")
for tv in (5.0, 10.0, 20.0, 40.0):
    a_row = (incubation + tv) / decay
    x = newton(a_row, safe_start(a_row))[-1]
    t = incubation + decay * x
    print(f"{tv:.0f} ns {t:.3f} ns {np.exp(-x):.4f} "
          f"{mean_time(t, tv=tv):.3f} ns")

target = 1e-9
cap = int(np.ceil(np.log(target) / np.log(w_best)))
assert w_best ** cap <= target < w_best ** (cap - 1)
single = incubation - decay * np.log(target)
print("RETRY CAP AND SINGLE PULSE")
print(f"cap for error {target:.0e}: {cap} attempts, "
      f"longest write {cap * (t_best + verify):.1f} ns")
print(f"single unverified pulse for {target:.0e}: {single:.2f} ns")
print(f"single pulse as long as the mean time: error "
      f"{np.exp(-(T_best - incubation) / decay):.2e}")

# --- origin of the delay: macrospin with thermal noise
damping, anisotropy_T, overdrive = 0.01, 0.3, 2.0
stability, critical_angle = 60.0, np.pi / 2
gamma = physical_constants["electron gyromag. ratio"][0]
relax_est = 1e9 / (2 * damping * gamma * anisotropy_T)
decay_est = relax_est / (overdrive - 1)
delay_ratio = np.log(stability * critical_angle ** 2
                     * (overdrive - 1) / overdrive)


def langevin_error(x, paths=20000, dt=0.005):
    # time in units of the decay time; two transverse angle components
    relax = overdrive - 1
    angle = rng.normal(0, np.sqrt(0.5 / stability), (2, paths))
    kick = np.sqrt(dt / (2 * stability * relax))
    for _ in range(int(round((delay_ratio + x) / dt))):
        angle = angle * np.exp(dt / 2) + kick * rng.normal(size=(2, paths))
    return np.mean(np.sum(angle ** 2, axis=0) < critical_angle ** 2)


print("MACROSPIN ESTIMATE (damping 0.01, 0.3 T, overdrive 2, Delta 60)"
      if (damping, anisotropy_T, overdrive, stability) == (0.01, 0.3, 2, 60)
      else "MACROSPIN ESTIMATE")
print(f"tau {decay_est:.3f} ns, t0 {decay_est * delay_ratio:.3f} ns")
for x in (1.0, 2.0):
    found = langevin_error(x)
    law = -np.expm1(-np.exp(-x))
    assert abs(found - law) < 5 * np.sqrt(law * (1 - law) / 20000)
    print(f"x={x:.0f}: Langevin error {found:.4f}, smooth law {law:.4f}, "
          f"exponential {np.exp(-x):.4f}")

# --- neglected effects: optimum of each richer model on a fine grid
grid = np.arange(5.0, 20.0, 0.001)


def smooth_time(t):
    return (t + verify) / np.exp(-np.exp(-(t - incubation) / decay))


nodes, weights = np.polynomial.legendre.leggauss(60)


def spread_time(t):
    # t0 and tau scaled together by a uniform factor from 0.8 to 1.2
    scale = 1 + 0.2 * nodes
    t = np.atleast_1d(t)[:, None]
    return mean_time(t, incubation * scale, decay * scale) @ weights / 2


bits = 64


def word_time(t):
    t = np.atleast_1d(t)
    w = np.exp(-(t - incubation) / decay)
    k = np.arange(1, 81)
    unfinished = -np.expm1(bits * np.log1p(-w[:, None] ** k))
    return (t + verify) * (1 + unfinished.sum(axis=1))


words = 20000
bit_times, _ = simulate(t_best, bits * words)
word_sample = bit_times.reshape(words, bits).max(axis=1)
word_error = word_sample.std() / np.sqrt(words)
assert abs(word_sample.mean() - word_time(t_best)[0]) < 4.5 * word_error

print("NEGLECTED: best pulse, its mean time, mean time at model pulse (ns)")
for label, law in (("smooth onset", smooth_time),
                   ("20% cell spread", spread_time),
                   ("64-bit word", word_time)):
    values = law(grid)
    best = int(np.argmin(values))
    assert 0 < best < grid.size - 1
    at_model = float(np.ravel(law(t_best))[0])
    print(f"{label}: {grid[best]:.3f} {values[best]:.3f} {at_model:.3f}")
print(f"64-bit word simulated at model pulse: {word_sample.mean():.3f} "
      f"+- {word_error:.3f} ns")

cold_shift = decay * np.log(300.0 / 233.0)
a_cold = a + cold_shift / decay
cold_best = decay * np.exp(newton(a_cold, safe_start(a_cold))[-1])
cold_fixed = mean_time(t_best, t0=incubation + cold_shift)
assert cold_fixed >= cold_best
print(f"300 K to 233 K: t0 longer by {cold_shift:.3f} ns")
print(f"cold mean time: fixed pulse {cold_fixed:.3f} ns, "
      f"retuned {cold_best:.3f} ns")
memory = stability * np.exp(-verify / relax_est)
print(f"angle^2 left from 45 deg after verify / thermal: {memory:.1e}")


def accepted_wrong(w, misread):
    return w * misread / (1 - w * (1 - misread))


_, wrong = simulate(t_best, writes, misread=0.2)
expected = accepted_wrong(w_best, 0.2)
assert abs(wrong.mean() - expected) < 4.5 * np.sqrt(expected / writes)
print(f"final error if verify passes a bad bit with 1e-6: "
      f"{accepted_wrong(w_best, 1e-6):.2e}")

stress = t_best / (1 - w_best)
cycles, life_s, shape = 1e12, 1e7, 1.5
stress_s = stress * 1e-9 * cycles
broken = -np.expm1(-(stress_s / life_s) ** shape)
field = 0.5 / 1.0e-7 / 1e6
print(f"barrier field at 0.5 V on 1 nm: {field:.1f} MV/cm")
print(f"mean stress per write {stress:.3f} ns; "
      f"{cycles:.0e} writes {stress_s:.2e} s")
print(f"broken fraction {broken:.1e} (assumed life {life_s:.0e} s, "
      f"Weibull shape {shape})")
print("finished without a failed check")
```

Running it gives:

```
INPUT (rough typical spin-torque memory values)
incubation t0 4.0 ns, decay tau 1.0 ns
verify time t_v 10.0 ns, a = 14.0
NEWTON: k, x_k, x_k - root, error bound F/a
0 3.0102022084 1.26e-01 1.63e-01
1 2.8919480496 8.05e-03 9.75e-03
2 2.8839351059 3.42e-05 4.12e-05
3 2.8839009187 6.19e-10 7.47e-10
root 2.8839009181; Lambert root 2.8839009181
error ratio e3/e2^2 0.5296, theory 0.5296
steps taken: safe start 5, start at 0.1 137
OPTIMUM
pulse 6.8839 ns; direct search 6.8839 ns
error per pulse 0.05592; attempts 1.05923
mean time 17.8839 ns; direct search 17.8839 ns
curvature 1.0592 1/ns, theory 1.0592 1/ns
pulse off by -0.5 ns: loss 0.1638 ns, quadratic 0.1324 ns
pulse off by +0.5 ns: loss 0.1103 ns, quadratic 0.1324 ns
MONTE CARLO, 400000 writes: pulse, mean, std error, formula (ns)
5.884 18.7475 0.0116 18.7309
6.884 17.8866 0.0067 17.8839
std of one write 4.237 ns, formula 4.229 ns
7.884 18.2584 0.0041 18.2595
VERIFY TIME: t_v, best pulse, error per pulse, mean time
5 ns 6.528 ns 0.0798 12.528 ns
10 ns 6.884 ns 0.0559 17.884 ns
20 ns 7.344 ns 0.0353 28.344 ns
40 ns 7.890 ns 0.0205 48.890 ns
RETRY CAP AND SINGLE PULSE
cap for error 1e-09: 8 attempts, longest write 135.1 ns
single unverified pulse for 1e-09: 24.72 ns
single pulse as long as the mean time: error 9.34e-07
MACROSPIN ESTIMATE (damping 0.01, 0.3 T, overdrive 2, Delta 60)
tau 0.947 ns, t0 4.074 ns
x=1: Langevin error 0.3041, smooth law 0.3078, exponential 0.3679
x=2: Langevin error 0.1285, smooth law 0.1266, exponential 0.1353
NEGLECTED: best pulse, its mean time, mean time at model pulse (ns)
smooth onset: 6.823 17.853 17.855
20% cell spread: 7.101 18.145 18.172
64-bit word: 11.109 22.187 36.608
64-bit word simulated at model pulse: 36.659 +- 0.056 ns
300 K to 233 K: t0 longer by 0.253 ns
cold mean time: fixed pulse 18.194 ns, retuned 18.151 ns
angle^2 left from 45 deg after verify / thermal: 1.5e-03
final error if verify passes a bad bit with 1e-6: 5.92e-08
barrier field at 0.5 V on 1 nm: 5.0 MV/cm
mean stress per write 7.292 ns; 1e+12 writes 7.29e+03 s
broken fraction 2.0e-05 (assumed life 1e+07 s, Weibull shape 1.5)
finished without a failed check
```
